Fano Factor of One-Way Trap Transport in a High-k Film

**Problem**

An electron crosses an insulating film by hopping from one electrode, through a line of traps, to the other electrode. The crossing takes M steps, counting entry into the first trap and exit from the last, so M steps correspond to M − 1 traps. (For M = 1 the electron passes directly between the electrodes.) Assume the following.

- Each step that is allowed occurs at a constant rate Γ, whatever happened before.
- No step runs backwards.
- The path holds at most one electron. The waiting time for the next entry starts when the previous electron has left.

Let n(t) be the number of electrons delivered in time t. The zero-frequency Fano factor is

F = lim Var n(t) / ⟨n(t)⟩ for t → ∞.

(a) Show that F = 1/M.

(b) Relate F to the zero-frequency noise of the current, and show that F does not depend on which part of the crossing the terminal registers.

(c) Find F when the steps have different rates Γ₁, …, Γ_M.

(d) Find F for equal forward rates when each step lowers the electron's energy by u and can also run backwards at temperature T.

(e) For two traps, let a second electron enter the empty first trap at rate xΓ while the second trap is occupied, with 0 ≤ x ≤ 1. Find F.

(f) Evaluate the current and noise of a two-trap path through 6 nm of HfO2 at 1.2 V, with Γ = 10⁶ s⁻¹. The capacitor measures 100 nm by 100 nm and has metal electrodes. Estimate how far the neglected effects move F.

SI units are used, with energies in eV. The elementary charge e is positive, and currents are counted positive in the direction that makes ⟨n⟩ grow.

**Solution**

**(a) Counting steps instead of electrons**

The path has M states: empty, or one electron in one of the M − 1 traps. In each state just one step is possible, and its rate is Γ. The states therefore follow one another around a ring, and the probability of a step in a short time dt is Γdt in every state. Let K(t) be the total number of steps since t = 0, and P_k the probability that K = k. Then

dP_k/dt = Γ(P_{k−1} − P_k), with P_{−1} = 0.

This is the equation of a Poisson process. Multiplying by k and summing gives

d⟨K⟩/dt = Γ Σ_k [(k + 1) − k] P_k = Γ.

Multiplying by k² instead gives

d⟨K²⟩/dt = Γ Σ_k [(k + 1)² − k²] P_k = Γ(2⟨K⟩ + 1).

Since K(0) = 0, the solutions are ⟨K⟩ = Γt and ⟨K²⟩ = Γ²t² + Γt. Hence

Var K = ⟨K²⟩ − ⟨K⟩² = Γt.

Start with an empty path. One electron is delivered after every M steps, so

n = (K − r)/M, with r = 0, 1, …, M − 1.

Here r is the number of steps already made in the unfinished crossing. It depends on K, so the two variances cannot simply be added. Standard deviations, however, obey the triangle inequality, because a covariance cannot exceed the product of the two standard deviations:

|sd(n) − sd(K)/M| ≤ sd(r)/M.

The variance of r is no larger than its mean squared distance from any fixed number. Choosing the midpoint (M − 1)/2 gives sd(r) ≤ (M − 1)/2, and therefore

|sd(n) − √(Γt)/M| ≤ (M − 1)/(2M).

The right side stays below 1/2 while √(Γt) grows without limit. The mean differs from Γt/M by ⟨r⟩/M, which is less than 1. At long times

Var n / t → Γ/M² and ⟨n⟩ / t → Γ/M,

so that

F = (Γ/M²)/(Γ/M) = 1/M.

Another initial state changes the step count by at most M − 1 and leaves both limits unchanged.

The physical content is that one delivery requires M independent random waits. Their mean durations add to M/Γ and their variances add to M/Γ², so the relative spread of a crossing time is 1/√M. Deliveries become more regular as M grows. For M = 1 the deliveries are themselves a Poisson process and F = 1.

**(b) From counts to current noise**

Let C(τ) be the correlation function of the current fluctuation in the steady state. With a one-sided spectrum,

S(0) = 2 ∫ C(τ) dτ, integrated from −∞ to ∞.

The transferred charge Q is the time integral of the current. Its variance is a double integral of C(t₁ − t₂) over a square of side t. The time difference τ occurs along a stretch of length t − |τ|, which gives

Var Q = ∫ (t − |τ|) C(τ) dτ, integrated from −t to t.

If C decays fast enough for |τ|C(τ) to be integrable, division by t gives Var Q / t → ∫ C dτ. To check the decay, write the rate equations for the state probabilities of the ring:

dp_j/dt = Γ(p_{j−1} − p_j).

The trial solution p_j = exp(2πijk/M + λt), where i is the imaginary unit, gives

λ_k = Γ[exp(−2πik/M) − 1].

For k = 1, …, M − 1 the real part is −Γ[1 − cos(2πk/M)], which is negative. Apart from the delta function produced by each charge jump with itself, C therefore decays exponentially. For M = 1 only the delta function remains. With Q = en and I = eΓ/M,

S(0) = 2 lim Var Q / t = 2e² Γ/M² = 2eIF.

"Zero frequency" means frequencies well below the slowest relaxation rate, Γ[1 − cos(2π/M)], divided by 2π. This is a sufficient condition for M ≥ 2. For M = 1 the noise is the same at all frequencies.

A terminal also registers charge induced while the electron is still inside the film. Let step j contribute a_j e, with a_j ≥ 0 and Σ_j a_j = 1, since a complete crossing transfers one electron. Then

Q = e(n + b), with 0 ≤ b ≤ 1,

where b is the sum of the a_j over the steps of the unfinished crossing. A bounded term changes sd(Q) by a bounded amount, so Var Q / t has the same limit and F is unchanged.

Both statements were tested for M = 3. Integrating the correlation function of the exit current gives F = 0.333333. A terminal with a_j = 0.2, 0.5 and 0.3 gives the same value.

**(c) Unequal rates**

Let state j be left by step j at rate Γ_j, and let step M deliver the electron. Define g_j(t) as the average of exp(sn) restricted to state j. A delivery multiplies exp(sn) by exp(s), so

dg₁/dt = e^s Γ_M g_M − Γ₁g₁,

dg_j/dt = Γ_{j−1}g_{j−1} − Γ_j g_j for j = 2, …, M.

For a solution proportional to exp(λt), these become

(λ + Γ₁)g₁ = e^s Γ_M g_M and (λ + Γ_j)g_j = Γ_{j−1}g_{j−1}.

Multiplying all M equations and cancelling the product of the g_j leaves

Π_j (1 + λ/Γ_j) = e^s.

At s = 0 one root is λ = 0. Any other root must have a negative real part: if Re λ ≥ 0 and λ ≠ 0, every factor has modulus above 1 and the product cannot equal 1. By continuity, the root that starts at zero dominates at long times for small s. Thus ln⟨exp(sn)⟩ grows as λ(s)t, and the mean and variance of n grow as λ′(0)t and λ″(0)t.

Take the logarithm and define T₁ = Σ_j 1/Γ_j and T₂ = Σ_j 1/Γ_j²:

s = Σ_j ln(1 + λ/Γ_j) = T₁λ − T₂λ²/2 + ….

Insert λ = s/T₁ + cs². The terms in s² require cT₁ = T₂/(2T₁²), so c = T₂/(2T₁³). Therefore λ′(0) = 1/T₁, λ″(0) = 2c = T₂/T₁³, and

F = T₂/T₁² = Σ_j Γ_j⁻² / (Σ_j Γ_j⁻¹)².

Equal rates give (M/Γ²)/(M/Γ)² = 1/M, a second derivation of (a). The Cauchy–Schwarz inequality, T₁² ≤ M T₂, shows that F ≥ 1/M, with equality only for equal rates. If one step is much slower than all the others together, its term dominates both sums and F → 1. The path then behaves as a single random gate, however many traps it has.

**(d) Backward steps**

For traps with a single electron state, detailed balance sets the ratio of backward to forward rate at q = exp(−u/kT), where k is Boltzmann's constant. (If an empty trap can take an electron of either spin, the ratio becomes q/2 for the entry step and 2q for the exit step. This is left out here.) Every state now has one forward step at rate Γ and one backward step at rate qΓ. An empty path can step backwards by taking an electron from the collecting electrode into the last trap; this counts as a delivery of −1.

The forward and backward step numbers are independent Poisson variables. Their difference K has mean Γ(1 − q)t and variance Γ(1 + q)t. Again n differs from K/M by a bounded amount, so

F = [Γ(1 + q)/M²] / [Γ(1 − q)/M] = (1/M)(1 + q)/(1 − q) = coth(u/2kT)/M.

For u ≫ kT this returns 1/M. For u → 0 it diverges because the current vanishes while the noise does not. At fixed Γ the noise tends to 2e² · 2Γ/M² = 4e²Γ/M². For a bias V shared equally by the steps, u = eV/M, and the current at small bias is

I = eΓ(1 − q)/M ≈ eΓ(eV/M)/(MkT) = GV, with G = e²Γ/(M²kT).

Hence 4kTG = 4e²Γ/M², which equals the noise just found. The model joins correctly onto thermal noise.

**(e) A relaxed admission rule for two traps**

Write the occupations of the two traps as 10, 01, 00 and 11, and begin a cycle at 10. The electron hops to the second trap at rate Γ, giving 01. Two events now compete: exit at rate Γ, leading to 00, and a new entry at rate xΓ, leading to 11. The waiting time in 01 has total rate (1 + x)Γ and is independent of which event wins.

From 00, an entry at rate Γ restores 10. From 11, the electron in the first trap is blocked until the second trap is free; the exit from the second trap at rate Γ also restores 10. Either branch delivers one electron per cycle and ends with a stage of rate Γ. The cycle thus consists of three independent stages with rates Γ, (1 + x)Γ and Γ. The delivery may fall at a different place within the cycle, but this shifts the count by at most one. The result of (c) applies:

F = (2 + y²)/(2 + y)², with y = 1/(1 + x).

The strict rule, x = 0, gives y = 1 and F = 3/9 = 1/3. Free admission, x = 1, gives y = 1/2 and F = 2.25/6.25 = 0.36. Differentiation gives

dF/dy = 4(y − 1)/(2 + y)³,

which is negative for y < 1. F therefore rises steadily with x, but slowly at first, because equal stages are the minimum found in (c).

A chain of five traps is more sensitive. A calculation with all occupations of five traps gives F = 0.2225 for free admission, against 1/6 = 0.1667 for one electron at a time. The admission rule is thus a real condition for the 1/M law, not a consequence of one-way motion.

**(f) A leaky path through HfO2**

With M = 3, each step is 2 nm long and lowers the energy by 1.2 eV/3 = 0.40 eV. The current is

I = eΓ/3 = (1.602 × 10⁻¹⁹ C)(3.333 × 10⁵ s⁻¹) = 5.34 × 10⁻¹⁴ A = 53.4 fA.

With F = 1/3,

S(0) = 2eI/3 = 5.70 × 10⁻³³ A²/Hz,

or 7.55 × 10⁻¹⁷ A/√Hz. A 1 TΩ resistor at 300 K has thermal current noise 4kT/R = 1.66 × 10⁻³² A²/Hz, about three times as much. The slowest relaxation rate is 1.5Γ, and division by 2π gives 239 kHz; the zero-frequency result holds well below this. The noise of the exit current is 10% above S(0) at about 62 kHz and 2.1 times S(0) at 239 kHz. For equally spaced traps between planar electrodes, however, the terminal registers e/3 per step, so Q = eK/3 with K Poissonian, and within the model the terminal noise is flat at all frequencies.

In 1 ms there are on average 1000 steps. Starting from an empty path, the mean count is 333.0 and its standard deviation is 10.54, close to √1000/3. A Poisson process with the same mean would have 18.25.

*Trap position.* Suppose that tunnelling over a distance d has a rate proportional to exp(−2κd), with κ = √(2mE)/ħ. A rough trap depth E = 1.5 eV and a rough tunnelling mass m = 0.15 electron masses give κ = 2.43 nm⁻¹. Moving the first trap by δ towards the second lengthens the first step and shortens the second. With g = exp(2κδ), the rates become Γ/g, gΓ and Γ, so

F = (g² + g⁻² + 1)/(g + g⁻¹ + 1)².

For δ = 0.1 nm, g = 1.63 and F = 0.383. For δ = 0.5 nm, g = 11.4 and F = 0.84. Here Γ is held fixed, and the change of energy drop with position is ignored. Strictly, equal energy drops require trap levels in line with the electrode Fermi levels at zero bias, so that the trap depth equals the electrode barrier. With the rough barrier of 2.0 eV used below in place of 1.5 eV, the two values of F would be 0.40 and 0.89, which leaves the conclusion unchanged.

*Coulomb repulsion.* With a rough relative permittivity of 20, two electrons 2 nm apart repel by 36 meV without the image charges in the electrodes, and by about 20 meV with them. This is much less than the energy drop of 0.40 eV per step, so, if the energy drops are equal, a second entry would still be downhill, and repulsion alone does not guarantee the strict admission rule. Within the model of (e), the whole range from x = 0 to x = 1 moves F only from 0.333 to 0.360, while the current eΓ/(2 + y) rises from 53.4 fA to 64.1 fA.

*Backward steps.* At 125 °C the backward-to-forward ratio is 8.65 × 10⁻⁶. By (d), F rises by a fraction 1.7 × 10⁻⁵, which is negligible. This holds only if every step drops 0.40 eV, that is, if the trap depth equals the electrode barrier. For a trap depth of 1.5 eV under a barrier of 2.0 eV, the first trap lies 0.1 eV above the Fermi level of the emitting electrode, and the backward ratio q₁ of the entry step is 48 at 300 K and 18 at 125 °C. With all forward rates kept at Γ and the other backward steps dropped, the method of (c) gives [(1 + λ/Γ)(1 + q₁ + λ/Γ) − q₁](1 + λ/Γ) = e^s. Hence I = eΓ/(3 + q₁) and F = (1 + q₁)/(3 + q₁), which is 0.96 at 300 K and 0.91 at 125 °C. The energy of the traps matters as much as their position.

*Direct tunnelling.* Electrons can also cross the whole film without using the traps. Take a rough electrode barrier φ = 2.0 eV and measure the energy E of motion across the film from the Fermi level of the emitting electrode. In the WKB approximation the transmission is exp(−B), where

B(E) = (2/ħ) ∫ √{2m[φ − E − eVz/L]} dz

over the part of the film, of thickness L, where the bracket is positive. Integration gives

B(E) = [4√(2m) L/(3ħeV)] [(φ − E)^{3/2} − (φ − eV − E)₊^{3/2}],

where the subscript + replaces a negative value by zero. In the electrodes, take free electrons of mass m_e with two spin states. The density of states 2d³k/(2π)³, the relation v_z dk_z = dE/ħ and the transverse element d²k = 2πm_e dE_t/ħ² give a prefactor m_e/(2π²ħ³) = 4πm_e/h³. Integrating the difference of the two Fermi functions over the transverse energy E_t gives

J = (4πm_e e/h³) ∫ exp(−B) N(E) dE,

N(E) = kT ln{[1 + exp(−E/kT)]/[1 + exp(−(E + eV)/kT)]}.

At 300 K, J = 1.4 × 10⁻⁴ A/cm². Over the capacitor area of 10⁻¹⁰ cm² this is I_d = 14 fA, or 26% of the path current. At such weak transmission and eV ≫ kT, direct tunnelling events are taken as Poissonian and independent of the trap path. Means and variances then add:

F_total = (I/3 + I_d)/(I + I_d) = (17.8 + 13.8)/(53.4 + 13.8) = 0.47.

This calculation lets the transmission depend on E alone. If the momentum ħk along the film is conserved instead, the energy left for motion across the film is the total energy minus ħ²k²/2m, with the film mass m. The element d²k then brings m instead of m_e into the prefactor, I_d falls by the factor 0.15 to about 2 fA, and F_total becomes 0.36. WKB also omits the prefactor from matching the wave function at the interfaces. With ψ and ψ′/m matched to free-electron electrodes of Fermi energy 3 to 10 eV, the 2 fA becomes 6 to 8 fA and F_total becomes 0.40 to 0.42. Image-force lowering would multiply the WKB current by about 1.6 for a relative permittivity of 20 and by about 6 for a permittivity of 4. The background therefore moves F by an amount comparable to the 0.1 nm trap shift, but its size is uncertain by several times. Its size is only an estimate for other reasons too: B enters an exponential, the barrier and mass are rough, and image-force lowering is omitted.

*Relation to real gate stacks.* The example describes a leaky spot in a metal–HfO2–metal capacitor. The film is thicker than the roughly 2 nm of HfO2 used in advanced logic gates, which also have a thin SiO2-like layer next to the silicon. The field of 2 MV/cm is 0.4 of a rough breakdown field of 5 MV/cm. The step rate is a chosen parameter, not a property of HfO2. It is also taken as constant, whereas neighbouring traps that charge and discharge slowly modulate the rates and add telegraph and 1/f noise. If Γ switches between two values 10% apart at a rate of 1 s⁻¹ each way, F is about 880 at zero frequency and returns to 0.34 only near 100 Hz. In a real film the value 1/M can be sought only above the frequencies of such slow fluctuations. Real traps are not placed at equal intervals, and this breaks the assumption of equal rates; a displacement of 0.5 nm already takes F from 0.33 to 0.84. A measured F therefore does not count the traps. For a one-way path with one electron at a time and constant rates, it gives the bound M ≥ 1/F. An independent Poisson background can only raise F towards 1, so it weakens the bound without invalidating it.

The numerical output below lists the values used here.

Values computed for the example and the checks

```
Steps M: 3; traps: 2
Step rate: 1.000e+06 1/s
HfO2 thickness: 6.0 nm; step: 2.0 nm
Capacitor side: 100 nm
Bias: 1.20 V; energy drop per step: 0.40 eV
Field: 2.00 MV/cm; rough breakdown: 5.0 MV/cm
Field / rough breakdown field: 0.40
Electron delivery rate: 3.3333e+05 1/s
Path current: 5.3406e-14 A = 53.41 fA
Fano factor from generator: 0.333333
Fano factor from correlation integral: 0.333333
Fano factor of terminal current: 0.333333
Noise density S(0): 5.7044e-33 A^2/Hz
Noise amplitude: 7.553e-17 A/sqrt(Hz)
Thermal noise of 1 Tohm at 300 K: 1.657e-32 A^2/Hz
Path noise / resistor noise: 0.344
Relaxation rate: 1.500e+06 1/s
Relaxation rate / 2 pi: 238.7 kHz
Counting window: 1.0 ms
Mean count: 333.00; standard deviation: 10.544
Long-time estimate of deviation: 10.541
Poisson deviation at same mean: 18.248
Count variance / mean: 0.33389
Rough trap depth: 1.5 eV; mass: 0.15 m_e
Decay constant kappa: 2.430 1/nm
First trap shifted 0.1 nm: rate factor 1.626
  Fano factor: 0.3829
First trap shifted 0.5 nm: rate factor 11.36
  Fano factor: 0.8393
Rough relative permittivity: 20
Repulsion of neighbours, no image charge: 36.0 meV
Thermal energy at 300 K: 25.85 meV
Two traps, free admission x=1: F = 0.3600
Five traps, free admission: F = 0.2225
Five traps, one electron at a time: F = 0.1667
Hot operating temperature: 398.15 K
Backward / forward rate when hot: 8.65e-06
Relative rise of F from backward hops: 1.73e-05
Rough electrode barrier: 2.0 eV
Direct tunnelling density, WKB: 1.38e-04 A/cm^2
Direct tunnelling current: 13.792 fA
Direct / path current: 0.2582
Fano factor with direct current added: 0.4702
```
